# Current-Independent Voltage of a Filament from a Model Free Energy

## 1. A filament wide enough to ignore its edge

An insulating layer of thickness \(h\) lies between two metal electrodes. A conducting filament of resistivity \(\rho\) and cross-section \(a\) crosses it, and an external circuit imposes the current \(I\). Suppose first that the filament is much wider than the layer is thick. Heat then leaves through the electrodes, and the loss through the side wall can be ignored.

The current density is \(j=I/a\), and Joule heating releases the power \(\rho j^2\) per unit volume. Suppose that in steady state the filament stores the heat \(\tau\rho j^2\) per unit volume, where the time \(\tau\) is fixed by the layer and its electrodes. Let \(\mu>0\) be the free energy needed to turn unit volume of insulator into conductor. The model free energy is the sum of the two contributions:

\[
F(a)=ah\left(\tau\rho\frac{I^2}{a^2}+\mu\right)
=h\left(\frac{\tau\rho I^2}{a}+\mu a\right).
\]

A thin filament is costly because it runs hot, and a thick one because much material must be converted. At fixed \(I\),

\[
\frac{dF}{da}=h\left(-\frac{\tau\rho I^2}{a^2}+\mu\right)=0
\quad\Longrightarrow\quad
j=\frac{I}{a}=\sqrt{\frac{\mu}{\rho\tau}} .
\]

The current density does not depend on the current: twice the current makes a filament of twice the area. The electric field \(\rho j\) is therefore fixed, and so is the voltage \(V=\rho jh\).

Two questions remain. Does the stored heat keep this form when the filament is narrow and warms its surroundings? And how far does the result depend on what is counted as free energy?

## 2. What is assumed

The filament is a cylinder of radius \(r\), so \(a=\pi r^2\). It obeys Ohm's law with constant \(\rho\), and its current density is uniform. The heat capacity per volume \(c\) and the thermal conductivity \(\kappa\) are constant and equal in filament and insulator. The electrodes stay at the ambient temperature \(T_0\), but each interface has a thermal resistance \(R_b\), defined as temperature drop divided by heat flux. The current is held long enough for the heat flow to become steady and for the radius to adjust. The energy of the filament's side surface and the heat stored in the electrodes are left out until Section 6.

The rule that the radius minimizes \(F\) is a postulate. A filament carrying current dissipates power, so equilibrium thermodynamics does not supply this rule. Counting all the stored heat as free energy is a second postulate, examined in Section 7.

## 3. Stored heat for any radius

Let \(\theta\) be the temperature rise above \(T_0\), and \(q\) the Joule power per volume, which vanishes outside the filament. With \(z\) measured from one electrode, the steady heat equation and its interface conditions are

\[
-\kappa\nabla^2\theta=q,\qquad
\kappa\,\partial_n\theta=-\frac{\theta}{R_b}\ \text{ at } z=0,h,
\]

where \(\partial_n\) is the derivative along the outward normal. Far from the filament \(\theta\) tends to zero, because heat travelling sideways drains into the electrodes.

We need the total stored heat \(U=\int c\,\theta\,dV\), not the temperature at each point. Introduce an auxiliary function \(w(z)\) that obeys the same interface conditions but has the uniform source \(c\):

\[
-\kappa w''=c .
\]

By symmetry about the mid-plane, one integration gives \(\kappa w'=c(h/2-z)\). At \(z=0\) the outward normal points along \(-z\), so the interface condition reads \(\kappa w'(0)=w(0)/R_b\), and hence \(w(0)=chR_b/2\). A second integration gives

\[
w(z)=c\left[\frac{z(h-z)}{2\kappa}+\frac{hR_b}{2}\right].
\]

Green's identity relates the two functions:

\[
\int \kappa\left(w\nabla^2\theta-\theta\nabla^2w\right)dV
=\oint \kappa\left(w\,\partial_n\theta-\theta\,\partial_nw\right)dS .
\]

At each electrode the right-hand integrand is \(-w\theta/R_b+\theta w/R_b=0\). On a distant side surface it vanishes because \(\theta\) and its gradient do. The left side is therefore zero. Inserting \(\kappa\nabla^2\theta=-q\) and \(\kappa\nabla^2w=-c\) gives

\[
U=\int c\,\theta\,dV=\int q\,w\,dV .
\]

The total Joule power follows from the resistance \(\rho h/(\pi r^2)\):

\[
P=\frac{I^2\rho h}{\pi r^2},\qquad q=\frac{P}{\pi r^2h}\ \text{ inside the filament.}
\]

Since \(w\) depends on \(z\) alone, the integral over the cross-section gives a factor \(\pi r^2\), which cancels:

\[
U=\frac{P}{h}\int_0^h w\,dz .
\]

With \(\int_0^h z(h-z)\,dz=h^3/2-h^3/3=h^3/6\), this becomes

\[
U=\tau P,\qquad
\tau=\frac{ch^2}{12\kappa}+\frac{chR_b}{2}.
\]

The radius has dropped out of \(\tau\). A narrow filament spreads much of its heat into the insulator and a wide one keeps most of it inside, but the total per watt is the same. This justifies a heat term proportional to \(I^2/r^2\) for every radius, within the assumptions of Section 2.

A numerical solution of the heat equation, with the parameters of Section 5, gives \(\tau=63.03\) ps at radii of 2, 5 and 15 nm. The formula gives 63.00 ps.

## 4. Minimization and voltage

The free energy is

\[
F(r)=\frac{AI^2}{r^2}+Br^2,\qquad
A=\frac{\tau\rho h}{\pi},\qquad B=\pi h\mu .
\]

At fixed current,

\[
\frac{dF}{dr}=-\frac{2AI^2}{r^3}+2Br=0
\quad\Longrightarrow\quad
r^4=\frac{AI^2}{B},\qquad r^2=I\sqrt{\frac AB}.
\]

There is one positive root. The second derivative is \(6AI^2/r^4+2B\). At the root \(AI^2/r^4=B\), so it equals \(8B>0\), and the point is a minimum. It is also the global one, since \(F\) grows without limit both as \(r\to0\) and as \(r\to\infty\).

The ohmic voltage is

\[
V=\frac{I\rho h}{\pi r^2}
=\frac{\rho h}{\pi}\sqrt{\frac BA}.
\]

The factor \(I\) in Ohm's law has cancelled the factor \(I\) in \(r^2\). Since \(B/A=\pi^2\mu/(\tau\rho)\),

\[
\boxed{V_0=h\sqrt{\frac{\rho\mu}{\tau}}}
\]

At the minimum \(AI^2/r^2=Br^2\): the stored heat equals the cost of converting the filament's volume.

**Resistance.** The ratio \(R=V_0/I\) falls as \(1/I\), while the slope \(dV/dI\) along this branch is zero. Both statements require the radius to follow the current. If the current is lowered and the radius stays frozen, \(R\) is constant and the voltage falls in proportion to \(I\).

**Thickness.** Inserting \(\tau\) gives

\[
V_0^2=\frac{12\kappa\rho\mu}{c}\,\frac{1}{1+6\kappa R_b/h}.
\]

For \(h\gg6\kappa R_b\) the layer itself limits the heat flow, and \(V_0\) tends to \(\sqrt{12\kappa\rho\mu/c}\), which does not depend on thickness. For \(h\ll6\kappa R_b\) the interfaces limit it, and \(V_0\approx\sqrt{2h\rho\mu/(cR_b)}\) grows as \(\sqrt h\).

**Fixed voltage.** If \(V\) is imposed instead of \(I\), then \(P=V^2\pi r^2/(\rho h)\), and

\[
F=\pi r^2h\left(\frac{\tau V^2}{\rho h^2}+\mu\right).
\]

This increases with \(r\), so no filament of finite radius is selected. The result needs a source that holds the current fixed while the radius adjusts. A supply voltage \(V_s\) with a series resistor \(R_s\) does this only approximately. Inserting \(I=V_s/(R_s+R)\) with \(R=\rho h/(\pi r^2)\) into \(F\) and setting \(dF/dr=0\) gives \(V^2(1-2V/V_s)=V_0^2\), so \(V\) is close to \(V_0\) only if \(V_s\) is far above it. The left side is at most \(V_s^2/27\), reached at \(V=V_s/3\), so for \(V_s\) below \(\sqrt{27}\,V_0\approx5.2\,V_0\) there is no minimum at all. Above that value the minimum is only local, because the Joule power, and with it \(F\), vanishes as \(r\to0\).

**Sign of \(\mu\).** If \(\mu<0\), both terms of \(F\) at fixed current decrease with \(r\), and the model filament widens without limit.

## 5. Numbers

Take \(h=10\) nm, \(\rho=2000\ \mu\Omega\,\)cm \(=2\times10^{-5}\ \Omega\,\)m, \(c=2.7\ \mathrm{J/(cm^3\,K)}\), \(\kappa=1\) W/(m K), \(R_b=3\times10^{-9}\ \mathrm{m^2K/W}\), \(T_0=300\) K and \(\mu=20\ \mathrm{eV/nm^3}=3.20\times10^{9}\ \mathrm{J/m^3}\). Then

\[
\tau=\frac{(2.7\times10^6)(10^{-8})^2}{12}\,\mathrm s
+\frac{(2.7\times10^6)(10^{-8})(3\times10^{-9})}{2}\,\mathrm s
=22.5\ \mathrm{ps}+40.5\ \mathrm{ps}=63.0\ \mathrm{ps},
\]

\[
V_0=10^{-8}\sqrt{\frac{(2\times10^{-5})(3.20\times10^{9})}{63.0\times10^{-12}}}\ \mathrm V
=0.319\ \mathrm V .
\]

The current density is \(V_0/(\rho h)=1.6\times10^{12}\ \mathrm{A/m^2}\), or 160 MA/cm².

As a test, \(F\) was also minimized numerically, with the stored heat summed from the computed temperature field:

| \(I\) (µA) | \(r\) (nm) | \(V\) (mV) | \(R\) (Ω) | mean rise (K) | peak rise (K) |
|---|---|---|---|---|---|
| 50 | 3.16 | 318.9 | 6377 | 238 | 325 |
| 100 | 4.47 | 318.9 | 3189 | 348 | 494 |
| 200 | 6.32 | 318.9 | 1594 | 480 | 707 |
| 400 | 8.94 | 318.9 | 797 | 623 | 941 |

The rises are those inside the filament, and both the means and the peaks carry a numerical error of up to about 1 K. Doubling the mesh resolution changes the peak at 100 µA by 0.03 K. At that current the stored heat and the conversion cost are both 2.01 fJ.

The voltage is constant although the temperature is not. The balance fixes the total stored heat per filament volume at \(\mu\), wherever that heat lies. If all of it lay inside, the mean rise would be \(\mu/c\approx1190\) K. The computed means of 238 K and 623 K show that about 20% of the heat is inside at 50 µA and about 52% at 400 µA.

The interfaces matter here, since \(6\kappa R_b=18\) nm exceeds \(h\). With \(R_b=0\) and all else fixed, \(V_0\) would rise by the factor \(\sqrt{63.0/22.5}=1.67\), to 0.53 V. A filament formed at 400 µA and then frozen would keep its 797 Ω, and at 100 µA it would carry about 80 mV instead of 319 mV.

## 6. Corrections that bend the plateau

**Surface energy.** A side-surface energy \(\gamma\) per area adds \(2\pi rh\gamma\) to \(F\). The condition for a minimum becomes

\[
-\frac{2AI^2}{r^3}+2Br+2\pi h\gamma=0
\quad\Longrightarrow\quad
\frac{AI^2}{r^4}=B+\frac{\pi h\gamma}{r}.
\]

Since \(V^2=(\rho h/\pi)^2I^2/r^4\) and \(B=\pi h\mu\),

\[
V=V_0\sqrt{1+\frac{\gamma}{\mu r}} .
\]

Narrow filaments sit at a higher voltage. For an assumed \(\gamma=0.5\ \mathrm{J/m^2}\), the voltage is 327 mV at 50 µA and 322 mV at 400 µA. If surface cost replaced volume cost altogether (\(\mu=0\)), the same condition would give \(r^3\propto I^2\), and therefore \(V\propto I/r^2\propto I^{-1/3}\). The plateau thus relies on a cost proportional to \(r^2\).

**Unequal heat conduction.** Electrons in the filament also carry heat. The Wiedemann–Franz law estimates their contribution as \(\kappa_e=(\pi^2/3)(k_B/e)^2T/\rho\). This is 0.79 W/(m K) at 648 K, the mean filament temperature at 100 µA, and is comparable with \(\kappa\). The function \(w\) then no longer depends on \(z\) alone, and \(\tau\) falls from 62.2 ps at \(r=1.5\) nm to 54.3 ps at \(r=38\) nm. With \(\tau(r)\) in the heat term, setting \(dF/dr=0\) gives

\[
\frac{\rho hI^2}{\pi r^3}\left(2\tau-r\frac{d\tau}{dr}\right)=2\pi rh\mu
\quad\Longrightarrow\quad
V=h\sqrt{\frac{\rho\mu}{\tau-\tfrac12 r\,d\tau/dr}} .
\]

Numerical minimization, with \(\kappa_e\) held at 0.79 W/(m K), gives 321 mV at 50 µA and 328 mV at 400 µA.

**Resistivity that depends on temperature.** With an assumed coefficient of \(10^{-4}\) per kelvin, applied to the mean filament temperature, the two voltages become 317 and 313 mV.

**Electrode resistance.** Current entering an electrode must spread out from the filament's end. A point current \(dI\) at the surface of a half-space of resistivity \(\rho_e\) produces the potential \(\rho_e\,dI/(2\pi d)\) at distance \(d\). For uniform injection over a disc, the mean potential is therefore \(\rho_eI\langle1/d\rangle/(2\pi)\), where the average runs over pairs of points in the disc.

To find this average, let \(W(r)=\iint dA\,dA'/d\). In polar coordinates about a point on the rim, the integral of \(1/d\) over the disc is the integral of the chord length, \(\int_{-\pi/2}^{\pi/2}2r\cos\phi\,d\phi=4r\). Adding a ring of area \(2\pi r\,dr\) counts each new pair twice, so \(dW=2(2\pi r\,dr)(4r)\) and \(W=16\pi r^3/3\). Division by \((\pi r^2)^2\) gives \(\langle1/d\rangle=16/(3\pi r)\). For two electrodes,

\[
\Delta V=2\,\frac{8\rho_eI}{3\pi^2r}.
\]

With \(\rho_e=100\ \mu\Omega\,\)cm this adds 9 mV at 50 µA and 24 mV at 400 µA. Since \(r\propto\sqrt I\), it grows as \(\sqrt I\). It belongs to the voltage across the terminals, not to that of the filament.

The same formula for heat, with half the power entering each electrode over the filament's footprint and an electrode conductivity of 20 W/(m K), gives electrode rises of 34 K and 96 K. These are upper estimates, since heat that spreads sideways in the layer enters the electrode over a wider area. Even so they are only about 15% of the mean filament rises, but the model counts stored heat, and a warm electrode has a large volume.

**Heat stored in the electrodes.** Let each electrode have thickness \(D\), conductivity \(\kappa_e=20\) W/(m K) (here the electrode's, not the filament's electronic part) and the same heat capacity \(c\), with its far face held at \(T_0\). Extending \(w\) into the electrodes, with the source \(c\) there too, raises it throughout the layer by its value at the electrode's inner face. The stored heat per watt therefore grows by

\[
\Delta\tau=\frac{chD}{2\kappa_e}+\frac{cD^2}{2\kappa_e}.
\]

This does not depend on the radius, so the plateau survives, but its height changes. (The Joule heat of the spreading resistance, released inside the electrodes, is left out here. It scales as \(I^2/r\), and for \(D=100\) nm it would lower the filament voltage further by roughly 1% at 50 µA and 3% at 400 µA.) For \(D=30\) nm, \(\Delta\tau=81\) ps and \(V_0\) falls from 319 to 211 mV; for \(D=100\) nm it falls to 89 mV. The value 319 mV thus holds only if the heat stored in the electrodes is not counted.

**Electrostatic energy.** For a relative permittivity of 20, the field energy per volume is about \(3\times10^{-5}\) of \(\mu\). The field fills the whole layer between the electrodes, however, while the conversion cost is paid only in the filament. For an electrode of area \(S\) the ratio of the two energies is therefore about \(3\times10^{-5}\,S/a\). At 50 µA this is about 1% for an electrode 100 nm square, which is negligible, but it is close to 1 for an electrode 1 µm square. Adding the field energy of the larger electrode to \(F\) lowers the voltage to 215 mV at 50 µA and 291 mV at 400 µA, so the model as it stands is limited to small cells.

## 7. Which part of the heat is free energy?

The second postulate also affects the result strongly. Heat stored at \(T_0+\theta\) cannot all be turned into work. As unit volume cools to \(T_0\), an ideal engine extracts at most the fraction \(1-T_0/T\) of each amount \(c\,dT\):

\[
f=\int_{T_0}^{T_0+\theta}c\left(1-\frac{T_0}{T}\right)dT
=c\left[\theta-T_0\ln\left(1+\frac{\theta}{T_0}\right)\right].
\]

If \(f\) replaces \(c\theta\) in the free energy, minimization gives 561 mV at 50 µA and 402 mV at 400 µA. These values lie 76% and 26% above \(V_0\), and the voltage now falls by 28% over the range. The plateau is lost because \(f\) is not proportional to \(\theta\): its integral is not fixed by the total stored heat, and the argument of Section 3 does not apply.

The wide filament of Section 1 behaves differently. There \(\theta\) depends on \(j\) and \(z\) alone, so any rule for counting the heat gives \(F=ah[g(j)+\mu]\), where \(g\) is its average over the thickness. With \(dj/da=-j/a\),

\[
\frac{dF}{da}=h\left[g(j)+\mu-j\,g'(j)\right]=0 .
\]

This equation contains \(j\) but not \(I\). If it has a solution that is a minimum, the voltage is again independent of current, though its value in general depends on \(g\). For the available work \(f\) there is such a minimum, at 319 mV with the parameters of Section 5; that this nearly equals \(V_0\) is a coincidence of those parameters. The limit is approached slowly: the voltage is still 341 mV at 4 mA, where the radius is about 27 nm, and 325 mV at 40 mA. For wide filaments the plateau therefore follows from the proportionality of \(F\) to area at fixed \(j\). For narrow ones the argument of Section 3 also needs a free energy proportional to the stored heat.

## 8. Beside a real memory cell

The parameters lie in the rough regime of hafnium-oxide resistive memory, where layers are several nanometres thick and a transistor often limits the current to tens or hundreds of microamperes. In such cells the low resistance falls roughly as the inverse of the limiting current, with a product of some tenths of a volt to about one volt. The model's 0.32 V is at the low end of that range. This agreement is weak evidence for the model, because \(\mu\), \(\rho\) and \(R_b\) are assumed and not measured for a particular cell, and because the heat stored in the electrodes, which would lower the voltage, is left out. For a 5 nm layer with all else fixed, the thickness formula gives 0.25 V.

Real filaments are not uniform cylinders, and their growth depends on how fast ions move and for how long, which a minimum of \(F\) does not describe; the resulting error is not estimated here. The observed inverse law is commonly attributed to such kinetics, so the model is not shown to be its cause. The filament also peaks near 1240 K at 400 µA, and holding \(c\) and the oxide's \(\kappa\) constant from 300 K up to that temperature is a further approximation that was not sized. Among the effects that were sized, two move the voltage most. With electrodes held at \(T_0\), counting only the available work raises it by up to 76%. With all stored heat counted, including that in electrodes 100 nm thick lowers it by 72%. The two do not simply combine: the available work in the layer and such electrodes together gives about 513 mV at 50 µA and 341 mV at 400 µA, because heat stored only slightly above \(T_0\) can do little work. Ohm's law is also doubtful at the low end: in units of \(2e^2/h\), the conductance of one fully open channel, the filament has a conductance of 2.0 at 50 µA and 16 at 400 µA. Using \(R=V_0/I\) as a design rule therefore requires a source that holds the current fixed, a radius that has had time to follow that current, a filament conductance well above \(2e^2/h\) and small electrode resistance, besides the model's own postulates. The numerical output below lists the values for electrodes held at \(T_0\).

## Calculated quantities

```
layer thickness: 10.0 nm
filament resistivity: 2000 uohm cm
phase cost: 20.0 eV/nm3
heat capacity: 2.70 J/(cm3 K)
thermal conductivity: 1.00 W/(m K)
interface thermal resistance: 3.0 m2 K/GW
ambient temperature: 300 K
tau, layer part: 22.50 ps
tau, interface part: 40.50 ps
tau, total from formula: 63.00 ps
tau from mesh, radius 2 nm: 63.03 ps
tau from mesh, radius 5 nm: 63.03 ps
tau from mesh, radius 15 nm: 63.03 ps
filament voltage V0, formula: 318.94 mV
current density, formula: 159.5 MA/cm2
I (uA), r (nm), V (mV), R (ohm), P (uW), G/G0, from minimum:
  50, 3.159, 318.87, 6377, 15.94, 2.02
  100, 4.468, 318.87, 3189, 31.89, 4.05
  200, 6.319, 318.87, 1594, 63.77, 8.09
  400, 8.936, 318.87, 797, 127.55, 16.19
I (uA), mean and peak filament temperature rise (K):
  50, 238, 325
  100, 348, 494
  200, 480, 707
  400, 623, 941
stored heat at 100 uA: 2.010 fJ
phase cost at 100 uA: 2.010 fJ
peak rise shift, mesh doubled, 100 uA: -0.03 K
Neglected effects, voltage at 50 and 400 uA:
surface energy assumed: 0.50 J/m2
  with surface energy: 326.7, 321.7 mV
  surface-only exponent of V in I: -0.3333
electronic thermal conductivity: 0.79 W/(m K)
  at filament temperature: 648 K
  tau at radius 1.52 nm: 62.22 ps
  tau at radius 38.42 nm: 54.32 ps
  with it: 321.2, 328.3 mV
resistivity temperature coefficient: 1.0e-04 1/K
  with it: 317.4, 313.1 mV
available work for heat: 560.7, 402.2 mV
electrode resistivity: 100 uohm cm
  added voltage: 8.6, 24.2 mV
electrode conductivity: 20 W/(m K)
  electrode rise: 34, 96 K
relative permittivity assumed: 20
  field energy / phase cost: 2.8e-05
```
